**Lommel integrals and the transform of a hydrogen 2p pseudo-orbital**

The program tests the closed form of $I_l(k,q)=\int_0^R j_l(kr)j_l(qr)r^2dr$ and its limit $N_l(k)$ at $q=k$, where $j_l$ is a spherical Bessel function, $k$ and $q$ are wave numbers and $R$ is the core radius. It asserts agreement with Gauss–Legendre quadrature for $l=0$ to 3, and it confirms the limit in 40-digit arithmetic. It then builds a three-function pseudo-orbital from the exact hydrogen 2p orbital with $R=3$ bohr, and asserts orthogonality of the functions, matching at $R$ and conservation of the core norm. The core transform is compared with radial quadrature and with a direct plane-wave integral over the core sphere. Further assertions cover the total norm and kinetic energy from reciprocal space, the $q^{-2}$ decay of the core part alone and the $q^{-5}$ decay of the complete transform. The output shows closed-form errors below $10^{-14}$ bohr³ on the cases tried, and a rounding error of order $10^{-7}$ bohr³ when the quotient is used at $10^{-9}$ to $2\times10^{-8}$ bohr⁻¹ from $q=k$. The exact size of that error depends on the last bits of the wave numbers and on how the denominator is written. Evaluating $N_l$ at the mean wave number removes the loss at these offsets.

## Numerical check

```python
"""
Result under test (j = spherical Bessel function, prime = d/d(argument)):
  I(k,q) = int_0^R j_l(k r) j_l(q r) r^2 dr
         = R^2 [q j_l(kR) j_l'(qR) - k j_l(qR) j_l'(kR)] / (k^2 - q^2),
and, for q -> k with x = kR,
  N(k) = R^3/2 [j_l'(x)^2 + j_l(x) j_l'(x)/x + (1 - l(l+1)/x^2) j_l(x)^2].
Application: Fourier transform of a norm-conserving Bessel pseudo-orbital
made from the exact hydrogen 2p orbital. Atomic units: bohr and hartree.
k, q: wave numbers; R: core radius; l: angular momentum.
"""
import numpy as np
import mpmath as mp
from scipy.special import spherical_jn
from scipy.optimize import brentq
from scipy.integrate import quad


def j(l, x):
    return spherical_jn(l, x)


def dj(l, x):
    return spherical_jn(l, x, derivative=True)


def gauss(a, b, n):
    t, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (b - a) * t + 0.5 * (b + a), 0.5 * (b - a) * w


def direct(l, k, q, R):
    top = q * j(l, k * R) * dj(l, q * R) - k * j(l, q * R) * dj(l, k * R)
    return R**2 * top / ((k - q) * (k + q))


def diagonal(l, k, R):
    x = k * R
    a, b = j(l, x), dj(l, x)
    return 0.5 * R**3 * (b * b + a * b / x + (1 - l * (l + 1) / x**2) * a * a)


def lommel(l, k, q, R):
    """Closed form, with the diagonal value at the mean wave number near q = k."""
    q = np.asarray(q, dtype=float)
    near = np.abs(q - k) * R < 1e-5
    safe_q = np.where(near, k + 1.0 / R, q)
    return np.where(near, diagonal(l, 0.5 * (k + q), R), direct(l, k, safe_q, R))


def by_quadrature(l, k, q, R):
    r, w = gauss(0.0, R, 100)
    return np.sum(w * r**2 * j(l, k * r) * j(l, q * r))


# --- Closed forms against quadrature -----------------------------------------
worst_off, worst_diag = 0.0, 0.0
for l in range(4):
    for R in (1.4, 3.0):
        for k in (0.7, 2.3, 5.1):
            for q in (0.0, 0.4, 1.9, 6.2):
                ref = by_quadrature(l, k, q, R)
                worst_off = max(worst_off, abs(direct(l, k, q, R) - ref))
                no_derivative = R**2 * (k * j(l + 1, k * R) * j(l, q * R)
                                        - q * j(l, k * R) * j(l + 1, q * R)) / (k**2 - q**2)
                assert abs(no_derivative - ref) < 1e-12
            ref = by_quadrature(l, k, k, R)
            worst_diag = max(worst_diag, abs(diagonal(l, k, R) - ref))
            if l > 0:
                x = k * R
                product_form = 0.5 * R**3 * (j(l, x)**2 - j(l - 1, x) * j(l + 1, x))
                assert abs(product_form - ref) < 1e-12
assert worst_off < 1e-12 and worst_diag < 1e-12

# --- The quotient really tends to the diagonal formula (40-digit arithmetic) ---
mp.mp.dps = 40


def mp_j(l, x):
    return mp.sqrt(mp.pi / (2 * x)) * mp.besselj(l + mp.mpf(1) / 2, x)


for l in range(4):
    R_mp, k_mp = mp.mpf(3), mp.mpf("1.3")
    q_mp = k_mp * (1 + mp.mpf(10)**(-13))
    quotient = R_mp**2 * (k_mp * mp_j(l + 1, k_mp * R_mp) * mp_j(l, q_mp * R_mp)
                          - q_mp * mp_j(l, k_mp * R_mp) * mp_j(l + 1, q_mp * R_mp)
                          ) / (k_mp**2 - q_mp**2)
    assert abs(float(quotient) - diagonal(l, 1.3, 3.0)) < 1e-11

# --- Mean-wave-number rule has a quadratic error --------------------------------
mean_error = [by_quadrature(2, 1.3 - d, 1.3 + d, 3.0) - diagonal(2, 1.3, 3.0)
              for d in (0.02, 0.01)]
error_ratio = mean_error[0] / mean_error[1]
assert abs(error_ratio - 4) < 0.05

# --- Hydrogen 2p orbital and the Bessel wave numbers --------------------------
l, R, energy = 1, 3.0, -0.125
amp = 1 / (2 * np.sqrt(6))


def phi_exact(r):
    return amp * r * np.exp(-r / 2)


phi_R = phi_exact(R)
D = 1 / R - 0.5
k2_R = 2 * (energy + 1 / R)


def match(x):
    return x * dj(l, x) - D * R * j(l, x)


grid = np.linspace(0.1, 12.0, 400)
vals = match(grid)
roots = [brentq(match, grid[i], grid[i + 1], xtol=1e-14, rtol=1e-14)
         for i in range(len(grid) - 1) if vals[i] * vals[i + 1] < 0]
x_i = np.array(roots[:3])
q_i = x_i / R
j_i = j(l, x_i)
N_i = 0.5 * R**3 * j_i**2 * (1 + (D * R * (D * R + 1) - l * (l + 1)) / x_i**2)
overlap = np.array([[by_quadrature(l, a, b, R) for b in q_i] for a in q_i])
assert np.max(np.abs(overlap - np.diag(N_i))) < 1e-12
q_test = 1.5
short_form = R**2 * j_i * (q_test * dj(l, q_test * R) - D * j(l, q_test * R)) / (q_i**2 - q_test**2)
assert np.allclose(short_form, [by_quadrature(l, a, q_test, R) for a in q_i], atol=1e-12)

# --- Coefficients: value, second derivative and core norm ----------------------
core_norm = quad(lambda r: (r * phi_exact(r))**2, 0, R, epsabs=1e-14)[0]
n_i = N_i / j_i**2
M = np.array([[1.0, 1.0], q_i[:2]**2])
base = np.append(np.linalg.solve(M, [1.0, k2_R]), 0.0)
step = np.append(np.linalg.solve(M, [-1.0, -q_i[2]**2]), 1.0)
t_roots = np.roots([np.sum(n_i * step**2), 2 * np.sum(n_i * base * step),
                    np.sum(n_i * base**2) - core_norm / phi_R**2])
assert np.all(np.isreal(t_roots))
t_roots = sorted(np.real(t_roots), key=abs)
alpha, alpha_other = [(base + t * step) * phi_R / j_i for t in t_roots]


def bessel_sum(r, coeff):
    return sum(c * j(l, k * r) for c, k in zip(coeff, q_i))


r_core, w_core = gauss(0.0, R, 100)
assert np.min(bessel_sum(r_core, alpha)) > 0
assert np.min(bessel_sum(r_core, alpha_other)) < 0
norm_by_quadrature = np.sum(w_core * (r_core * bessel_sum(r_core, alpha))**2)
assert abs(norm_by_quadrature - core_norm) < 1e-12
h = 1e-3
gap = [bessel_sum(R + s * h, alpha) - phi_exact(R + s * h) for s in (-1, 0, 1)]
assert abs(gap[1]) < 1e-13
assert abs(gap[2] - gap[0]) / (2 * h) < 1e-6
assert abs(gap[2] - 2 * gap[1] + gap[0]) / h**2 < 1e-6

# --- Fourier transform: core by Lommel, tail by elementary integrals ------------


def core_transform(q):
    return sum(c * lommel(l, k, q, R) for c, k in zip(alpha, q_i))


def tail_transform(q):
    a = 0.5 - 1j * np.asarray(q, dtype=float)
    e = np.exp(-a * R)
    first = e * (R / a + 1 / a**2)
    second = e * (R**2 / a + 2 * R / a**2 + 2 / a**3)
    return amp * (first.imag / q**2 - second.real / q)


def total_transform(q):
    return core_transform(q) + tail_transform(q)


for q in (0.3, 1.5, 4.0, q_i[1]):
    ref = np.sum(w_core * r_core**2 * j(l, q * r_core) * bessel_sum(r_core, alpha))
    assert abs(core_transform(q) - ref) < 1e-12
assert abs(core_transform(q_i[1]) - alpha[1] * N_i[1]) < 1e-12
tail_ref = quad(lambda r: j(l, q_test * r) * phi_exact(r) * r**2, R, 80,
                limit=400, epsabs=1e-12)[0]
assert abs(tail_transform(q_test) - tail_ref) < 1e-9

# Plane-wave integral over the core sphere, q along z, m = 0.
mu, w_mu = gauss(-1.0, 1.0, 60)
wave = np.exp(-1j * q_test * np.outer(r_core, mu))
angular = wave @ (w_mu * np.sqrt(3 / (4 * np.pi)) * mu)
plane_wave = 2 * np.pi * np.sum(w_core * r_core**2 * bessel_sum(r_core, alpha)
                                * angular) / (2 * np.pi)**1.5
expected = (-1j)**l * np.sqrt(2 / np.pi) * np.sqrt(3 / (4 * np.pi)) * core_transform(q_test)
assert abs(plane_wave - expected) < 1e-12


def spectral(power, a, b):
    q, w = gauss(a, b, 300)
    return 2 / np.pi * np.sum(w * q**power * total_transform(q)**2)


norm_q = spectral(2, 0, 3) + spectral(2, 3, 60)
kinetic_q = 0.5 * (spectral(4, 0, 3) + spectral(4, 3, 60))
kinetic_core = 0.5 * np.sum(alpha**2 * q_i**2 * N_i)
kinetic_tail = quad(lambda r: (energy + 1 / r) * (r * phi_exact(r))**2, R, 80,
                    limit=400, epsabs=1e-13)[0]
assert abs(norm_q - 1) < 1e-8
assert abs(kinetic_q - kinetic_core - kinetic_tail) < 1e-8

# --- Large-q laws: core alone ~ q^-2, complete orbital ~ q^-5 -------------------
jump = 2 * phi_R / R
deviation = []
for q_start in (100.0, 200.0):
    q = np.linspace(q_start, q_start + 2 * np.pi / R, 200)
    x = q * R
    deviation.append(np.max(np.abs(q**5 * total_transform(q) - jump * x * j(l, x))) / jump)
    core_law = -R * phi_R * np.cos(x - l * np.pi / 2)
    assert np.max(np.abs(q**2 * core_transform(q) - core_law)) < 0.02 * R * phi_R
assert deviation[1] < 0.05 and deviation[1] < 0.6 * deviation[0]

# --- Rounding loss of the quotient close to coincidence -------------------------
offsets = 1e-9 * np.arange(1, 21)
close_ref = np.array([by_quadrature(l, q_i[0], q_i[0] + d, R) for d in offsets])
loss_direct = np.max(np.abs(direct(l, q_i[0], q_i[0] + offsets, R) - close_ref))
loss_mean = np.max(np.abs(lommel(l, q_i[0], q_i[0] + offsets, R) - close_ref))
assert loss_direct > 1e-10 and loss_mean < 1e-13

# --- Output ---------------------------------------------------------------------
print(f"largest error, closed form vs quadrature: {worst_off:.1e} bohr^3")
print(f"largest error, diagonal form vs quadrature: {worst_diag:.1e} bohr^3")
print(f"mean-wave-number error ratio on halving delta: {error_ratio:.4f}")
print(f"hydrogen 2p: l = {l}, R = {R:.1f} bohr, E = {energy:.3f} hartree")
print(f"phi(R) = {phi_R:.6f} bohr^-3/2")
print(f"D = {D:.6f} bohr^-1, D*R = {D * R:.4f}")
print(f"2(E-V(R)) = {k2_R:.6f} bohr^-2, core norm = {core_norm:.6f}")
for i in range(3):
    print(f"i={i + 1}: x = {x_i[i]:.6f}, q_i = {q_i[i]:.6f} bohr^-1, j(x) = {j_i[i]:.6f}")
    print(f"     j'(x) = {dj(l, x_i[i]):.6f}, N_i = {N_i[i]:.6f} bohr^3, "
          f"alpha = {alpha[i]:.6f} bohr^-3/2")
print(f"third scaled coefficient alpha_3 j(x_3)/phi(R), kept root: {t_roots[0]:.6f}")
print(f"same, rejected root (orbital has a node): {t_roots[1]:.6f}")
print(f"Lommel example: q = {q_test:.1f} bohr^-1, qR = {q_test * R:.2f}")
print(f"  j(qR) = {j(l, q_test * R):.6f}, j'(qR) = {dj(l, q_test * R):.6f}")
print(f"  I(q_1,q) closed form = {direct(l, q_i[0], q_test, R):.8f} bohr^3")
print(f"  I(q_1,q) quadrature  = {by_quadrature(l, q_i[0], q_test, R):.8f} bohr^3")
print(f"  limit N(q_1) formula = {diagonal(l, q_i[0], R):.8f} bohr^3")
print(f"  limit N(q_1) quadrature = {overlap[0, 0]:.8f} bohr^3")
print(f"q-q_1 from {offsets[0]:.0e} to {offsets[-1]:.0e} bohr^-1, largest differences from quadrature:")
print(f"  quotient {loss_direct:.1e} bohr^3, mean-wave-number rule {loss_mean:.1e} bohr^3")
print("q (bohr^-1): core, tail, total transform (bohr^3/2)")
for q in (0.5, 1.0, 1.5, 2.0, 4.0, 8.0):
    print(f"  {q:.1f}: {float(core_transform(q)):.4e}, {float(tail_transform(q)):.4e}, "
          f"{float(total_transform(q)):.4e}")
print(f"norm from reciprocal space = {norm_q:.8f}")
print(f"kinetic energy, reciprocal space = {kinetic_q:.8f} hartree")
print(f"kinetic energy, core part in Laplacian form = {kinetic_core:.8f} hartree")
print(f"kinetic energy, tail part in Laplacian form = {kinetic_tail:.8f} hartree")
for cut in (2.0, 3.0, 4.0):
    print(f"kinetic energy above q = {cut:.0f} bohr^-1 (cutoff {cut**2 / 2:.1f} hartree): "
          f"{0.5 * spectral(4, cut, 60):.3e} hartree")
print(f"jump of u''' at R = {jump:.6f} bohr^-7/2")
print(f"relative deviation from q^-5 law near q = 100 bohr^-1: {deviation[0]:.4f}")
print(f"relative deviation from q^-5 law near q = 200 bohr^-1: {deviation[1]:.4f}")
print("success")
```

It prints:

```
largest error, closed form vs quadrature: 4.4e-15 bohr^3
largest error, diagonal form vs quadrature: 1.8e-15 bohr^3
mean-wave-number error ratio on halving delta: 3.9985
hydrogen 2p: l = 1, R = 3.0 bohr, E = -0.125 hartree
phi(R) = 0.136639 bohr^-3/2
D = -0.166667 bohr^-1, D*R = -0.5000
2(E-V(R)) = 0.416667 bohr^-2, core norm = 0.184737
i=1: x = 2.460536, q_i = 0.820179 bohr^-1, j(x) = 0.419743
     j'(x) = -0.085295, N_i = 1.494545 bohr^3, alpha = 0.350276 bohr^-3/2
i=2: x = 6.029292, q_i = 2.009764 bohr^-1, j(x) = -0.167449
     j'(x) = 0.013886, N_i = 0.355101 bohr^3, alpha = 0.062017 bohr^-3/2
i=3: x = 9.261402, q_i = 3.087134 bohr^-1, j(x) = 0.108433
     j'(x) = -0.005854, N_i = 0.154567 bohr^3, alpha = -0.000024 bohr^-3/2
third scaled coefficient alpha_3 j(x_3)/phi(R), kept root: -0.000019
same, rejected root (orbital has a node): -0.282388
Lommel example: q = 1.5 bohr^-1, qR = 4.50
  j(qR) = -0.001430, j'(qR) = -0.216594
  I(q_1,q) closed form = 0.77869059 bohr^3
  I(q_1,q) quadrature  = 0.77869059 bohr^3
  limit N(q_1) formula = 1.49454483 bohr^3
  limit N(q_1) quadrature = 1.49454483 bohr^3
q-q_1 from 1e-09 to 2e-08 bohr^-1, largest differences from quadrature:
  quotient 5.3e-08 bohr^3, mean-wave-number rule 1.6e-15 bohr^3
q (bohr^-1): core, tail, total transform (bohr^3/2)
  0.5: 4.1746e-01, 2.8490e+00, 3.2665e+00
  1.0: 5.1245e-01, -9.4155e-02, 4.1829e-01
  1.5: 2.8974e-01, -2.1215e-01, 7.7590e-02
  2.0: 2.5742e-02, -6.4840e-03, 1.9258e-02
  4.0: 1.1136e-02, -1.1272e-02, -1.3590e-04
  8.0: 5.6507e-03, -5.6533e-03, -2.5760e-06
norm from reciprocal space = 1.00000000
kinetic energy, reciprocal space = 0.12433448 hartree
kinetic energy, core part in Laplacian form = 0.06443442 hartree
kinetic energy, tail part in Laplacian form = 0.05990007 hartree
kinetic energy above q = 2 bohr^-1 (cutoff 2.0 hartree): 4.943e-04 hartree
kinetic energy above q = 3 bohr^-1 (cutoff 4.5 hartree): 2.853e-06 hartree
kinetic energy above q = 4 bohr^-1 (cutoff 8.0 hartree): 4.730e-07 hartree
jump of u''' at R = 0.091093 bohr^-7/2
relative deviation from q^-5 law near q = 100 bohr^-1: 0.0385
relative deviation from q^-5 law near q = 200 bohr^-1: 0.0192
success
```
